Which single change turns a vacancy-rich crystal interstitial-rich?

A germanium-type model crystal is pulled from the melt at v = 8 × 10⁻⁴ cm/s with an axial temperature gradient G = 50 K/cm at the interface. All its material parameters are assumed: melting temperature T_m = 1200 K; formation energies E_V = 2.2 eV and E_I = 3.2 eV; interface concentrations C_V = 2 × 10¹⁴ cm⁻³ and C_I = 2 × 10¹³ cm⁻³; diffusivities D_V = 4 × 10⁻⁴ cm²/s and D_I = 10⁻³ cm²/s. V denotes vacancies and I self-interstitials.

Four changes are made, each from this starting state:
(a) v is halved.
(b) D_I is multiplied by 8.
(c) C_I is multiplied by 8.
(d) C_I is multiplied by 15.
What happens to the sign and size of the frozen-in excess N = (vacancies minus interstitials per volume)?

The result to be used is Voronkov's critical ratio. With ξ = v/G, E = (E_I + E_V)/2 and b = E/(k T_m²),

ξ_c = b (D_I C_I − D_V C_V)/(C_V − C_I).

COMMENT 1. What is conserved

Let z be the distance from the interface into the crystal, which moves towards +z. The problem is one-dimensional and steady, the diffusivities are constant, and there is no drift other than v. Write n_V(z) and n_I(z) for the local concentrations, Δ = n_V − n_I and F = D_V n_V − D_I n_I. Recombination removes one defect of each kind, so

J = vΔ − dF/dz

does not depend on z. Far from the interface the profile is taken to be flat, hence J = vN.

COMMENT 2. Why the mean energy E appears

Take 1/T = 1/T_m + Gz/T_m², for which −dT/dz = G at z = 0. Both equilibrium concentrations follow Arrhenius laws. Fast recombination then gives

n_I n_V = C_I C_V exp(−2z/ℓ), with ℓ = 1/(bG).

The trial profiles C_V exp(−z/ℓ) and C_I exp(−z/ℓ) satisfy this law and the interface values. Inserted in the flux they give A exp(−z/ℓ), where

A = v(C_V − C_I) + (D_V C_V − D_I C_I)/ℓ.

If A = 0, the trial profiles solve the problem with J = 0. This is the condition ξ = ξ_c.

COMMENT 3. Why the sign of A decides away from the threshold

At fixed n_I n_V, dF/dΔ = (D_V n_V + D_I n_I)/(n_V + n_I), a weighted mean of the two diffusivities. Let w be the true Δ minus the trial Δ. The corresponding difference in F is y = a w, where a(z) lies between D_V and D_I. Subtracting the two flux equations gives

dy/dz − (v/a) y = A exp(−z/ℓ) − J.

Multiply by W(z) = exp(−∫₀ᶻ v/a dz′) and integrate from 0 to ∞. Since y(0) = 0 and y stays bounded, the left side vanishes, so

J = A ∫W exp(−z/ℓ) dz / ∫W dz.

W is positive, so J and N have the sign of A. The crystal is vacancy-rich exactly when

ξ (C_V − C_I) > b (D_I C_I − D_V C_V).

COMMENT 4. What the division by C_V − C_I hides

If C_V > C_I, division keeps the inequality: ξ above ξ_c gives vacancies, ξ below it gives interstitials. If C_V < C_I, division reverses it. A negative ξ_c therefore has two meanings. With C_V > C_I, every positive ξ gives vacancies; with C_V < C_I, every positive ξ gives interstitials.

COMMENT 5. How large the excess is

For constant a = D, the ratio of integrals in Comment 3 is 1/(1 + D/(vℓ)), and vℓ = ξ/b. A smaller a makes W fall faster and shifts its weight towards the interface, where exp(−z/ℓ) is larger. The ratio therefore lies between its values for D = D_I and D = D_V. For D_I > D_V, define

r = (ξ + bD_I)/(ξ + bD_V) and X = C_V − r C_I.

Then N lies between X/r and X. Both limits change sign at X = 0, which is the same condition as A = 0.

PREDICTION BY REASONING

Initially C_V > C_I and D_V C_V > D_I C_I. Thus ξ_c is negative, and the model is vacancy-rich at every positive v/G.

(a) Slower pulling cannot change the sign. It raises r, so both limits on N fall. Since r stays below D_I/D_V, N stays above C_V D_V/D_I − C_I. Doubling G instead has the same effect: with z measured in units of ℓ, the equation for J/v contains v and G through ξ alone.

(b) Faster interstitials carry more of their kind into the crystal. D_I C_I now exceeds D_V C_V, so a positive threshold appears. The excess moves towards interstitials; whether it crosses zero depends on ξ.

(c) The numerator of ξ_c is the same as in (b), but C_V − C_I is smaller. The threshold must be higher than in (b).

(d) C_I now exceeds C_V, and D_I C_I exceeds D_V C_V. Both terms of A are negative, so the crystal is interstitial-rich at every pull rate. The threshold is negative again, with the opposite meaning.

PREDICTION BY CALCULATION

The parameters give b = 0.0218 K⁻¹ and ξ = 1.60 × 10⁻⁵ cm²/(s K). Thresholds below are in cm²/(s K), excesses in cm⁻³.

Start: ξ_c = −7.25 × 10⁻⁶; N lies between 1.11 × 10¹⁴ and 1.69 × 10¹⁴. Vacancy-rich.

(a) ξ_c is unchanged; N lies between 9.23 × 10¹³ and 1.64 × 10¹⁴. Vacancy-rich. At any pull rate N exceeds 6.00 × 10¹³.

(b) ξ_c = 9.67 × 10⁻⁶; N lies between 5.99 × 10¹² and 4.61 × 10¹³. Still vacancy-rich, but the upper limit is now below the initial lower limit, so the excess has certainly fallen.

(c) ξ_c = 4.35 × 10⁻⁵; N lies between −4.46 × 10¹³ and −2.92 × 10¹³. Interstitial-rich. The threshold is 4.50 times that in (b).

(d) ξ_c = −4.79 × 10⁻⁵; N lies between −2.59 × 10¹⁴ and −1.69 × 10¹⁴. Interstitial-rich at every positive v/G.

COMMENT 6. Where the sign turns

Setting X = 0 gives the factor needed in each parameter at the original ξ. For C_I alone it is

g = C_V/(r C_I) = 6.54.

For D_I alone it is

f = [(C_V/C_I)(ξ + bD_V) − ξ]/(bD_I) = 10.6.

The factor 8 lies above g and below f, which is why (c) changes the type and (b) does not. A positive threshold appears earlier, once D_I has grown by the factor D_V C_V/(D_I C_I) = 4.00. In crystal (b), halving v would then bring ξ below ξ_c and make the crystal interstitial-rich: the slower pull that was harmless in (a) has become decisive.